# A failing check and its repair

Subject: X4 and X1 levels of diamond structure from six plane waves.

```python
"""Six-plane-wave levels at the X point of the diamond structure.

Result under test, with T = hbar^2 (2 pi/a)^2 / 2m and V(0) = 0:
  X4 doublet:  E = 2T - V8
  X1 doublets: eigenvalues of [[T, sqrt(2) V3], [sqrt(2) V3, 2T + V8]]
V3, V8, V11: symmetric form factors at |G|^2 = 3, 8, 11 in (2 pi/a)^2.
Matrix elements are V(G) = V_S(G) cos(G.tau), atoms at +-tau from a bond
midpoint, tau = a(1,1,1)/8. Wave vectors q are in 2 pi/a, lengths in a.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

TAU = np.ones(3) / 8
X_POINT = np.array([0.0, 0.0, 1.0])


def plane_waves(k, cutoff):
    """All q = k + G with |q|^2 <= cutoff; G has all-even or all-odd indices."""
    n = np.arange(-9, 10)
    g = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    parity = g % 2
    g = g[(parity[:, 0] == parity[:, 1]) & (parity[:, 1] == parity[:, 2])]
    q = g + np.asarray(k)
    return q[np.sum(q**2, axis=1) <= cutoff + 1e-9]


def structure(q):
    g = np.rint(q[:, None, :] - q[None, :, :]).astype(int)
    return np.sum(g**2, axis=2), np.cos(np.pi * np.sum(g, axis=2) / 4)


def hamiltonian(q, kinetic, form):
    g2, factor = structure(q)
    h = np.diag(kinetic * np.sum(q**2, axis=1))
    for size, value in form.items():
        h = h + value * factor * (g2 == size)
    return h


def formula(kinetic, v3, v8):
    mean = (3 * kinetic + v8) / 2
    root = np.sqrt(((kinetic + v8) / 2)**2 + 2 * v3**2)
    return mean - root, 2 * kinetic - v8, mean + root


def operation(q, matrix, about_atom):
    """Matrix of psi(r) -> psi(M r + t) in the plane-wave basis."""
    m = np.array(matrix)
    shift = m @ TAU - TAU if about_atom else np.zeros(3)
    index = {tuple(np.rint(v).astype(int)): i for i, v in enumerate(q)}
    out = np.zeros((len(q), len(q)), complex)
    for j, v in enumerate(q):
        image = tuple(np.rint(m.T @ v).astype(int))
        out[index[image], j] = np.exp(2j * np.pi * (v @ shift))
    return out


HALF_TURN = [[-1, 0, 0], [0, -1, 0], [0, 0, 1]]
MIRROR = [[0, 1, 0], [1, 0, 0], [0, 0, 1]]
ROTOINVERSION = [[0, 1, 0], [-1, 0, 0], [0, 0, -1]]
INVERSION = [[-1, 0, 0], [0, -1, 0], [0, 0, -1]]
BOND_AXIS = [[0, -1, 0], [-1, 0, 0], [0, 0, -1]]

six = plane_waves(X_POINT, 2)
assert len(six) == 6
assert sorted(np.rint(np.sum(six**2, axis=1))) == [1, 1, 2, 2, 2, 2]
assert structure(six)[0].max() == 8

# Symbolic characteristic polynomial of the complete 6x6 matrix.
E, Ts, u, V8s = sp.symbols("E T u V8", real=True)
V3s = sp.sqrt(2) * u
symbolic = sp.zeros(6, 6)
for i in range(6):
    for j in range(6):
        g = [int(round(x)) for x in six[i] - six[j]]
        size = sum(x * x for x in g)
        if i == j:
            symbolic[i, j] = Ts * int(round(six[i] @ six[i]))
        else:
            value = {3: V3s, 8: V8s}.get(size, 0)
            symbolic[i, j] = sp.expand(value * sp.cos(sp.pi * sum(g) / 4))
            if size == 4:
                assert sp.cos(sp.pi * sum(g) / 4) == 0
polynomial = symbolic.charpoly(E).as_expr()
factored = ((E - 2*Ts + V8s)**2
            * ((E - Ts) * (E - 2*Ts - V8s) - 2 * V3s**2)**2)
assert sp.expand(polynomial - factored) == 0

# Real-space crystal of two-Gaussian atoms, origin on an atom (a = 1).
gaussians = [(-5.0, 0.12), (6.0, 0.08)]
points = 20
axis = np.arange(points) / points
crystal = np.zeros((points,) * 3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
for site in np.vstack([fcc, fcc + 0.25]):
    for depth, width in gaussians:
        line = [sum(np.exp(-(axis - s - n)**2 / (2 * width**2))
                    for n in range(-2, 3)) for s in site]
        crystal += depth * np.einsum("i,j,k->ijk", *line)
transform = np.fft.fftn(crystal) / points**3
transform[0, 0, 0] = 0
test_T = 0.375
g_int = np.rint(six[:, None, :] - six[None, :, :]).astype(int) % points
h_real = transform[g_int[..., 0], g_int[..., 1], g_int[..., 2]]
h_real = h_real + np.diag(test_T * np.sum(six**2, axis=1))


def radial_form_factor(size):
    g = 2 * np.pi * np.sqrt(size)

    def integrand(r):
        v = sum(d * np.exp(-r * r / (2 * w * w)) for d, w in gaussians)
        return 4 * np.pi * r * v * np.sin(g * r) / g
    return 8 * quad(integrand, 0, 1.5, epsabs=1e-12, limit=200)[0]


gauss_v3, gauss_v8 = radial_form_factor(3), radial_form_factor(8)
real_levels = np.linalg.eigvalsh(h_real)
predicted = np.sort(np.repeat(formula(test_T, gauss_v3, gauss_v8), 2))
gauss_error = np.max(np.abs(real_levels - predicted))
assert np.max(np.abs(h_real.imag)) > 0.01
assert gauss_error < 1e-8

# Ordering of the levels, with X4 recognized by its half-turn trace of -2.
half_six = operation(six, HALF_TURN, True)
rng = np.random.default_rng(4)
outcomes = set()
for _ in range(300):
    v3, v8 = rng.uniform(-0.6, 0.6), rng.uniform(-0.8, 1.6)
    vec = np.linalg.eigh(hamiltonian(six, 1.0, {3: v3, 8: v8}))[1]
    middle = vec[:, 2:4]
    between = np.trace(middle.T @ half_six @ middle).real < -1
    assert between == (v3**2 + v8 * (1 - v8) > 0)
    outcomes.add(bool(between))
assert outcomes == {True, False}

# Worked example: rough silicon-like parameters.
a_nm = 0.543
form = {3: -2.9, 8: 0.5, 11: 1.1}
a_m = a_nm * 1e-9
T = const.hbar**2 * (2*np.pi/a_m)**2 / (2 * const.m_e) / const.e
coupling = np.sqrt(2) * form[3]
low, x4, high = formula(T, form[3], form[8])
levels6 = np.linalg.eigvalsh(hamiltonian(six, T, form))
assert np.allclose(levels6, np.repeat([low, x4, high], 2), atol=1e-10)
gap6 = high - x4

# Weights of the |q|^2 = 1 waves and linear slopes along Delta.
w_low, w_high = [coupling**2 / (coupling**2 + (e - T)**2)
                 for e in (low, high)]
kappa = 1e-4
moved = np.linalg.eigvalsh(
    hamiltonian(six + np.array([0, 0, kappa]), T, form))
slope_low = (moved[1] - moved[0]) / (2 * kappa)
slope_high = (moved[5] - moved[4]) / (2 * kappa)
assert abs(slope_low - 2 * T * w_low) < 1e-3 * T
assert abs(slope_high - 2 * T * w_high) < 1e-3 * T
assert np.max(np.abs(moved[2:4] - x4)) / kappa < 1e-2 * T

# Converged basis: symmetry, labels and size of the truncation error.
big = plane_waves(X_POINT, 40)
h_big = hamiltonian(big, T, form)
e_big, v_big = np.linalg.eigh(h_big)
half = operation(big, HALF_TURN, True)
mirror = operation(big, MIRROR, True)
roto = operation(big, ROTOINVERSION, True)
inversion = operation(big, INVERSION, False)
bond_axis = operation(big, BOND_AXIS, False)
for op in (half, mirror, roto, inversion, bond_axis):
    assert np.max(np.abs(op @ h_big - h_big @ op)) < 1e-9
assert np.max(np.abs(roto @ inversion + inversion @ roto)) < 1e-9
assert np.max(np.abs(e_big[1::2] - e_big[0:len(e_big)-1:2])) < 1e-8


def traces(vectors, ops):
    return [[np.trace(vectors[:, s:s+2].T @ op @ vectors[:, s:s+2]).real
             for op in ops] for s in (0, 2, 4)]


labels = [[2, 2, 0], [-2, 0, 2], [2, 2, 0]]
big_traces = traces(v_big, (half, mirror, bond_axis))
assert np.allclose(big_traces, labels, atol=1e-6)
v_six = np.linalg.eigh(hamiltonian(six, T, form))[1]
six_ops = (half_six, operation(six, MIRROR, True),
           operation(six, BOND_AXIS, False))
assert np.allclose(traces(v_six, six_ops), labels, atol=1e-6)

basis_rows = []
for cutoff in (2, 5, 6, 11, 40):
    q = plane_waves(X_POINT, cutoff)
    e = np.linalg.eigvalsh(hamiltonian(q, T, form))
    basis_rows.append((len(q), e[0], e[2], e[4], e[4] - e[2]))
check = np.linalg.eigvalsh(hamiltonian(plane_waves(X_POINT, 55), T, form))
basis_error = np.max(np.abs(check[:6] - e_big[:6]))
assert basis_error < 0.01
gap_big = e_big[4] - e_big[2]
no_v11 = np.linalg.eigvalsh(hamiltonian(big, T, {3: form[3], 8: form[8]}))
gap_no_v11 = no_v11[4] - no_v11[2]

# Conduction minimum along Delta in the large basis.
fractions = np.linspace(0, 1, 41)
bands = np.array([np.linalg.eigvalsh(
    hamiltonian(plane_waves([0, 0, x], 40), T, form))[:6]
    for x in fractions])
best = np.argmin(bands[:, 4])
assert bands[best, 4] < bands[-1, 4] and fractions[best] < 1
indirect_gap = bands[best, 4] - bands[0, 3]

# Spin-orbit coupling, scaled to a rough splitting at Gamma.
PAULI = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]


def spin_levels(k, strength):
    q = plane_waves(k, 20)
    factor = structure(q)[1]
    cross = np.cross(q[:, None, :], q[None, :, :])
    h = np.kron(hamiltonian(q, T, form), np.eye(2)).astype(complex)
    for i in range(3):
        h += np.kron(-1j * strength * factor * cross[..., i], PAULI[i])
    return np.linalg.eigvalsh(h)


def gamma_splitting(strength):
    e = spin_levels([0, 0, 0], strength)
    return (e[4] - e[2]) - (e[7] - e[5])


so_target = 0.04
trial = 0.001
so_strength = trial * so_target / gamma_splitting(trial)
so_gamma = gamma_splitting(so_strength)
assert abs(so_gamma - so_target) < 0.05 * so_target
so_x, bare_x = spin_levels(X_POINT, so_strength), spin_levels(X_POINT, 0)
so_split_x = max(so_x[s+3] - so_x[s] for s in (0, 4, 8))
assert so_split_x < 1e-8
so_gap_shift = (so_x[8] - so_x[4]) - (bare_x[8] - bare_x[4])

# Temperature: Debye-Waller smearing and lattice expansion, rough inputs.
u2_nm2, expansion, delta_K = 6e-5, 2.6e-6, 300
smear = {s: np.exp(-s * (2*np.pi/a_nm)**2 * u2_nm2 / 2) for s in (3, 8)}
hot = formula(T, form[3] * smear[3], form[8] * smear[8])
dw_shift = hot[2] - hot[1] - gap6
wide = formula(T / (1 + expansion * delta_K)**2, form[3], form[8])
expansion_shift = wide[2] - wide[1] - gap6

print(f"Gaussian crystal: V3 = {gauss_v3:.5f}, V8 = {gauss_v8:.5f} Ry")
print(f"Gaussian crystal: T = {test_T:.3f} Ry, "
      f"largest level error = {gauss_error:.1e} Ry")
print("Gaussian crystal levels (Ry):", np.round(real_levels, 5))
print(f"Lattice constant a = {a_nm:.3f} nm")
print(f"V3 = {form[3]:.2f} eV, V8 = {form[8]:.2f} eV, "
      f"V11 = {form[11]:.2f} eV")
print(f"T = {T:.4f} eV, 2T = {2*T:.4f} eV")
print(f"2T + V8 = {2*T + form[8]:.4f} eV")
print(f"Coupling sqrt(2) V3 = {coupling:.4f} eV")
print(f"Mean of X1 levels = {(low+high)/2:.4f} eV, "
      f"half separation = {(high-low)/2:.4f} eV")
print(f"Lower X1 = {low:.4f} eV")
print(f"X4 = {x4:.4f} eV")
print(f"Upper X1 = {high:.4f} eV")
print(f"Upper X1 - X4 = {gap6:.4f} eV")
print(f"X4 - lower X1 = {x4-low:.4f} eV")
print(f"Ordering quantity V3^2 + V8(T-V8) = "
      f"{form[3]**2 + form[8]*(T-form[8]):.4f} eV^2")
print(f"Weight of T waves: lower X1 {w_low:.4f}, upper X1 {w_high:.4f}")
print(f"Slope size per 2pi/a: lower X1 {slope_low:.4f} eV, "
      f"upper X1 {slope_high:.4f} eV")
print("Basis size; lower X1, X4, upper X1, upper X1 - X4 (eV):")
for row in basis_rows:
    print(f"  {row[0]:4d}; " + ", ".join(f"{x:.4f}" for x in row[1:]))
print(f"Change on enlarging the largest basis = {basis_error:.1e} eV")
print(f"Six-wave minus converged separation = {gap6-gap_big:.4f} eV")
print(f"Converged separation without V11 = {gap_no_v11:.4f} eV")
print(f"Conduction minimum on Delta at {fractions[best]:.3f} of Gamma-X "
      f"(grid step {fractions[1]:.3f})")
print(f"Minimum below upper X1 by {bands[-1,4]-bands[best,4]:.4f} eV")
print(f"Indirect gap, converged basis = {indirect_gap:.4f} eV")
print(f"Spin-orbit splitting set at Gamma = {so_gamma:.4f} eV")
print(f"Spin-orbit splitting of X levels = {so_split_x:.1e} eV")
print(f"Unconverged spin-orbit shift of X separation = {1000*so_gap_shift:.4f} meV")
print(f"Mean square displacement per axis = {u2_nm2:.1e} nm^2 (300 K)")
print(f"Smearing factors: V3 {smear[3]:.4f}, V8 {smear[8]:.4f}")
print(f"Six-wave Debye-Waller shift of X separation = {1000*dw_shift:.2f} meV")
print(f"Expansion coefficient = {expansion:.1e} per K, "
      f"temperature rise = {delta_K} K")
print(f"Six-wave expansion shift, fixed form factors = {1000*expansion_shift:.2f} meV")
print("ALL CHECKS PASSED")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 89, in <module>
    assert sp.expand(polynomial - factored) == 0
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault is in the program, not in the physics: the symbol E was declared real, but sympy's `charpoly` rebuilds its variable from the name alone, without that assumption. The returned polynomial therefore held a different symbol, also printed as E, and its difference from the factored form could not cancel. The polynomial is now computed directly as det(E·1 − H) with the declared symbol. The tested identity, all tolerances, the other tests and the worked example are unchanged.

Diff:

```diff
@@ -84,5 +84,5 @@
             if size == 4:
                 assert sp.cos(sp.pi * sum(g) / 4) == 0
-polynomial = symbolic.charpoly(E).as_expr()
+polynomial = (E * sp.eye(6) - symbolic).det(method="berkowitz")
 factored = ((E - 2*Ts + V8s)**2
             * ((E - Ts) * (E - 2*Ts - V8s) - 2 * V3s**2)**2)
```

The mended program passes:

```
Gaussian crystal: V3 = -0.19906, V8 = 0.02886 Ry
Gaussian crystal: T = 0.375 Ry, largest level error = 2.2e-16 Ry
Gaussian crystal levels (Ry): [0.23049 0.23049 0.72114 0.72114 0.92337 0.92337]
Lattice constant a = 0.543 nm
V3 = -2.90 eV, V8 = 0.50 eV, V11 = 1.10 eV
T = 5.1013 eV, 2T = 10.2027 eV
2T + V8 = 10.7027 eV
Coupling sqrt(2) V3 = -4.1012 eV
Mean of X1 levels = 7.9020 eV, half separation = 4.9663 eV
Lower X1 = 2.9357 eV
X4 = 9.7027 eV
Upper X1 = 12.8682 eV
Upper X1 - X4 = 3.1656 eV
X4 - lower X1 = 6.7669 eV
Ordering quantity V3^2 + V8(T-V8) = 10.7107 eV^2
Weight of T waves: lower X1 0.7820, upper X1 0.2180
Slope size per 2pi/a: lower X1 7.9782 eV, upper X1 2.2245 eV
Basis size; lower X1, X4, upper X1, upper X1 - X4 (eV):
     6; 2.9357, 9.7027, 12.8682, 3.1656
    14; 2.9317, 7.8865, 12.3469, 4.4603
    22; 2.4594, 7.7715, 11.8803, 4.1088
    40; 2.2178, 7.6249, 11.5274, 3.9025
   254; 2.0545, 7.4348, 11.4195, 3.9848
Change on enlarging the largest basis = 1.5e-04 eV
Six-wave minus converged separation = -0.8192 eV
Converged separation without V11 = 2.6961 eV
Conduction minimum on Delta at 0.850 of Gamma-X (grid step 0.025)
Minimum below upper X1 by 0.1331 eV
Indirect gap, converged basis = 0.8875 eV
Spin-orbit splitting set at Gamma = 0.0401 eV
Spin-orbit splitting of X levels = 2.1e-13 eV
Unconverged spin-orbit shift of X separation = 0.1392 meV
Mean square displacement per axis = 6.0e-05 nm^2 (300 K)
Smearing factors: V3 0.9880, V8 0.9684
Six-wave Debye-Waller shift of X separation = -68.70 meV
Expansion coefficient = 2.6e-06 per K, temperature rise = 300 K
Six-wave expansion shift, fixed form factors = 1.73 meV
ALL CHECKS PASSED
```
